**Rashba's background spin current and the edge torque that balances it**

For a Rashba gas with mass $m$, coupling $\alpha$ and both branches occupied, the zero-temperature equilibrium spin current is $J_{xy}=-J_{yx}=m^2\alpha^3/(6\pi\hbar^4)$. The program diagonalizes the spin Hamiltonian, integrates over occupied states, and asserts agreement with this law, with the one-branch formula, and with the forms for unequal Rashba terms and added Dresselhaus coupling. It then diagonalizes a hard-wall strip and asserts that the torque in each half balances the bulk current, that the spin density vanishes, and that $J_{xy}$, the component normal to the boundary, vanishes within tolerance inside a region without spin-orbit coupling. A control with a Zeeman field gives a nonzero spin density, so the strip calculation can detect spin when it is present. For $m=0.04\,m_e$, $\alpha=20$ meV nm and $n=10^{12}$ cm⁻², the output gives $J_{xy}=1.17\times10^{-4}$ meV/nm, or 355 spins per µm per ns if misread as transport. Among the neglected effects that the program sizes, band nonparabolicity changes the current most, by a factor of about 1.9 at fixed density if $\alpha$ is held constant in energy. The band mixing that causes nonparabolicity also makes $\alpha$ fall with energy, which can cancel or reverse this increase. In the strip, 80 sine functions converge slowly near a wall: the printed currents at distances 0.5, 1 and 2 are not converged, and the converged values are 0.0336, 0.0734 and 0.0508.

## Program and output

```python
"""Equilibrium (background) spin current of a Rashba electron gas.

Result under test: for H = hbar^2 k^2/2m + alpha (sx ky - sy kx) with both
branches occupied, the conventional spin current is
    J_xy = -J_yx = m^2 alpha^3 / (6 pi hbar^4),
and it delivers no spin: edge torque balances it, the spin density is zero,
and no J_xy flows into a region without spin-orbit coupling.

Symbols: C = hbar^2/m; kappa = alpha/C; mu = chemical potential;
M[i, j] = coefficient of sigma_i k_j in H (i, j = x, y).
J has the unit energy/length (spin hbar/2 per electron included).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]], complex)


def bulk(C, M, mu, n_angle=48):
    """Zero-temperature spin-current tensor, its kinetic part, and density,
    from numerical spin eigenvectors and integration over occupied k."""
    x, w = np.polynomial.legendre.leggauss(5)
    kinetic, density = np.zeros((2, 2)), 0.0
    for angle in 2 * np.pi * (np.arange(n_angle) + 0.5) / n_angle:
        e = np.array([np.cos(angle), np.sin(angle)])
        field = M @ e
        slopes, vecs = np.linalg.eigh(field[0] * SX + field[1] * SY)
        for slope, v in zip(slopes, vecs.T):
            roots = np.roots([C / 2, slope, -mu])
            if np.max(np.abs(np.imag(roots))) > 0:
                continue
            lo, hi = np.maximum(np.sort(np.real(roots)), 0.0)
            k = 0.5 * (hi + lo) + 0.5 * (hi - lo) * x
            wk = 0.5 * (hi - lo) * w * k / (2 * np.pi * n_angle)
            spin = np.real([v.conj() @ SX @ v, v.conj() @ SY @ v])
            kinetic += 0.5 * C * np.sum(wk * k) * np.outer(spin, e)
            density += np.sum(wk)
    return kinetic + 0.5 * M * density, kinetic, density


def rashba(alpha, beta=0.0):
    return np.array([[beta, alpha], [-alpha, -beta]])


def current_formula(C, alpha, mu):
    kappa = alpha / C
    if mu >= 0:
        return alpha**3 / (6 * np.pi * C**2)
    K = np.sqrt(max(kappa**2 + 2 * mu / C, 0.0))
    return C / (4 * np.pi) * (kappa**2 * K - K**3 / 3)


def density_formula(C, alpha, mu):
    kappa = alpha / C
    if mu >= 0:
        return mu / (np.pi * C) + kappa**2 / np.pi
    return kappa * np.sqrt(max(kappa**2 + 2 * mu / C, 0.0)) / np.pi


def thermal(func, C, alpha, mu, kT):
    """Average of a zero-temperature function with the weight -df/dE."""
    def g(e):
        return func(C, alpha, e) / (4 * kT * np.cosh((e - mu) / (2 * kT))**2)
    bottom = -alpha**2 / (2 * C)
    low = quad(g, bottom, 0.0, epsabs=1e-13)[0]
    start = max(0.0, mu - 40 * kT)
    high = quad(g, start, mu + 40 * kT, epsabs=1e-13, limit=200)[0]
    return low + high


# ---- bulk tests, units hbar = m = 1 -------------------------------------
for alpha, mu in [(0.3, 0.7), (1.0, 0.2), (1.0, 3.0), (1.7, 1.1)]:
    J, _, dens = bulk(1.0, rashba(alpha), mu)
    target = current_formula(1.0, alpha, mu)
    assert abs(J[0, 1] - target) < 1e-10
    assert abs(J[1, 0] + target) < 1e-10
    assert max(abs(J[0, 0]), abs(J[1, 1])) < 1e-10
    assert abs(dens - density_formula(1.0, alpha, mu)) < 1e-10
for mu in (-0.45, -0.2, -0.02):
    J, _, dens = bulk(1.0, rashba(1.0), mu)
    assert abs(J[0, 1] - current_formula(1.0, 1.0, mu)) < 1e-10
    assert abs(dens - density_formula(1.0, 1.0, mu)) < 1e-10
for a1, a2 in [(1.0, 0.4), (0.5, 1.3), (1.0, 0.0)]:
    J = bulk(1.0, np.array([[0, a1], [-a2, 0]]), 1.5)[0]
    assert abs(J[0, 1] - a1 * a2**2 / (6 * np.pi)) < 1e-10
    assert abs(J[1, 0] + a2 * a1**2 / (6 * np.pi)) < 1e-10
J_conserved = J[0, 1]
for beta in (0.3, 1.0, 1.4):
    J = bulk(1.0, rashba(1.0, beta), 1.5)[0]
    assert abs(J[0, 1] - (1 - beta**2) / (6 * np.pi)) < 1e-10

# ---- hard-wall strip, units hbar = m = 1 --------------------------------
WIDTH, N_SINE, MU_S, KT_S = 30.0, 80, 1.5, 0.2
PROBES = np.array([0.5, 1.0, 2.0, 4.0, 7.5, 15.0, 22.5, 27.0])


def strip(alpha_of_y, zeeman=0.0):
    """Thermal local spin density, spin current J_xy and torque on s_x."""
    x, w = np.polynomial.legendre.leggauss(160)
    half = WIDTH / 2
    nodes = np.concatenate([half * (x + 1) / 2, half + half * (x + 1) / 2])
    weights = np.concatenate([w, w]) * half / 2
    n_nodes = len(nodes)
    y = np.concatenate([nodes, PROBES])
    q = np.arange(1, N_SINE + 1) * np.pi / WIDTH
    phi = np.sqrt(2 / WIDTH) * np.sin(np.outer(y, q))
    dphi = np.sqrt(2 / WIDTH) * np.cos(np.outer(y, q)) * q
    a = alpha_of_y(y)
    wa = (weights * a[:n_nodes])[:, None]
    A = phi[:n_nodes].T @ (wa * phi[:n_nodes])
    P = phi[:n_nodes].T @ (wa * dphi[:n_nodes])
    ky_part = -0.5j * (P - P.T)          # symmetrized alpha(y) k_y
    unit = np.eye(N_SINE)
    fixed = (np.kron(np.eye(2), np.diag(q**2 / 2)) + np.kron(SX, ky_part)
             + zeeman * np.kron(SX, unit))
    kx_part = np.kron(SY, A)
    kxs = np.linspace(-5.0, 5.0, 81)
    dk = (kxs[1] - kxs[0]) / (2 * np.pi)
    spin = np.zeros((3, len(y)))         # s_x, s_y, s_z in units of hbar
    current, torque = np.zeros(len(y)), np.zeros(len(y))
    sz_right = np.zeros(len(y))          # s_z carried by states with kx > 0
    for kx in kxs:
        H = fixed - kx * kx_part + 0.5 * kx**2 * np.eye(2 * N_SINE)
        E, V = np.linalg.eigh(H)
        f = expit((MU_S - E) / KT_S)
        keep = f > 1e-13
        f, V = f[keep] * dk, V[:, keep]
        if len(f) == 0:
            continue
        up, dn = phi @ V[:N_SINE], phi @ V[N_SINE:]
        dup, ddn = dphi @ V[:N_SINE], dphi @ V[N_SINE:]
        cross = (up.conj() * dn) @ f
        nu, nd = np.abs(up)**2 @ f, np.abs(dn)**2 @ f
        spin += 0.5 * np.array([2 * cross.real, 2 * cross.imag, nu - nd])
        flow = np.imag(up.conj() * ddn + dn.conj() * dup) @ f
        current += 0.5 * (flow + a * (nu + nd))
        torque += -a * kx * (nu - nd)
        if kx > 1e-9:
            sz_right += 0.5 * (nu - nd)
    left = nodes < half
    torque_left = np.sum((weights * torque[:n_nodes])[left])
    torque_right = np.sum((weights * torque[:n_nodes])[~left])
    return dict(spin=spin, J=current[n_nodes:], TL=torque_left,
                TR=torque_right, szr=np.max(np.abs(sz_right)),
                spin_mid=spin[0, n_nodes + 5])


J_plateau = thermal(current_formula, 1.0, 1.0, MU_S, KT_S)
uniform = strip(lambda y: np.ones_like(y))
J_mid = uniform["J"][5]
assert abs(J_mid / J_plateau - 1) < 0.01
assert abs(uniform["TL"] / J_mid - 1) < 0.01
assert abs(uniform["TR"] / J_mid + 1) < 0.01
spin_max = np.max(np.abs(uniform["spin"]))
assert spin_max < 1e-9
assert uniform["szr"] > 1e-3

detector = strip(lambda y: 0.5 * (1 - np.tanh((y - WIDTH / 2) / 0.5)))
assert abs(detector["J"][4] / J_plateau - 1) < 0.05
J_detector = np.max(np.abs(detector["J"][6:]))
assert J_detector < 2e-3 * J_plateau
spin_det = np.max(np.abs(detector["spin"]))
assert spin_det < 1e-9

control = strip(lambda y: np.ones_like(y), zeeman=0.05)
assert abs(control["spin_mid"]) > 1e-3

# ---- worked example: meV, nm, ns ----------------------------------------
mass, alpha, n_cm2 = 0.04, 20.0, 1e12
beta, gap, mobility, well = 3.0, 400.0, 5e4, 10.0
n = n_cm2 * 1e-14
meV = sc.e * 1e-3
C = sc.hbar**2 / (mass * sc.m_e) / meV * 1e18
hbar = sc.hbar / meV * 1e9
kB = sc.k / meV
kappa = alpha / C
mu = np.pi * C * n - C * kappa**2
kF = np.sqrt(2 * np.pi * n)
J, kin, dens = bulk(C, rashba(alpha), mu)
J0 = current_formula(C, alpha, mu)
assert mu > 0 and abs(dens / n - 1) < 1e-10
assert abs(J[0, 1] / J0 - 1) < 1e-7
flux = J0 / (hbar / 2) * 1e3             # spins per um per ns
naive_pol = flux / (1e-3 / kappa) / (n * 1e6)

temps = (4.0, 77.0, 300.0)
thermal_rows = []
for T in temps:
    mu_T = brentq(lambda u: thermal(density_formula, C, alpha, u, kB * T) - n,
                  0.3 * mu, 1.2 * mu)
    JT = thermal(current_formula, C, alpha, mu_T, kB * T)
    thermal_rows.append((T, mu_T, JT / J0))

J_dress = bulk(C, rashba(alpha, beta), mu)[0][0, 1]


def nonparabolic(alpha_np, mu_np):
    """Isotropic band eps(1 + eps/gap) = C k^2/2 plus constant Rashba term."""
    def eps(k):
        return gap / 2 * (np.sqrt(1 + 2 * C * k**2 / gap) - 1)

    def slope(k):
        return C * k / np.sqrt(1 + 2 * C * k**2 / gap)
    total = 0.0
    for lam in (1, -1):
        edge = brentq(lambda k: eps(k) + lam * alpha_np * k - mu_np,
                      0.3 * kF, 2 * kF, xtol=1e-15)
        total += quad(lambda k: k * (lam * slope(k) / 2 + alpha_np)
                      / (4 * np.pi), 0, edge, epsabs=1e-14, epsrel=1e-12)[0]
    return total


mu_np = gap / 2 * (np.sqrt(1 + 2 * C * kF**2 / gap) - 1)
J_np = nonparabolic(alpha, mu_np)
x_np = mu_np / gap
factor_np = 1 + 6 * x_np + 6 * x_np**2
assert abs(J_np / J0 / factor_np - 1) < 0.01
ratio_half = J_np / nonparabolic(alpha / 2, mu_np)
assert abs(ratio_half / 8 - 1) < 0.01

tau = mass * sc.m_e * mobility * 1e-4 / sc.e * 1e9
subband = 3 * np.pi**2 * C / (2 * well**2)
assert subband > mu

print("WORKED EXAMPLE")
print(f"effective mass = {mass} m_e")
print(f"alpha = {alpha:.1f} meV nm")
print(f"density n = {n_cm2:.1e} cm^-2")
print(f"hbar^2/m = {C:.1f} meV nm^2")
print(f"kappa = {kappa:.5f} nm^-1, 1/kappa = {1/kappa:.1f} nm")
print(f"k_F without Rashba = {kF:.4f} nm^-1")
print(f"mu = {mu:.2f} meV")
print(f"depth of band minimum = {alpha**2/(2*C):.4f} meV")
print(f"kinetic part of J_xy = {kin[0, 1]:.6f} meV/nm")
print(f"anomalous part of J_xy = {alpha*dens/2:.6f} meV/nm")
print(f"J_xy by integration = {J[0, 1]:.4e} meV/nm")
print(f"J_xy by formula = {J0:.4e} meV/nm")
print(f"anomalous part / J_xy = {alpha*n/2/J0:.0f}")
print(f"J_xy/(hbar/2) = {flux:.1f} spins per um per ns")
print(f"same flux times e = {flux*1e9*sc.e*1e9:.1f} nA/um")
print(f"naive polarization, 1 ns in 1/kappa = {100*naive_pol:.1f} %")
print("NEGLECTED EFFECTS")
for T, mu_T, r in thermal_rows:
    print(f"T = {T:.0f} K: mu = {mu_T:.2f} meV, J/J(0) = {r:.4f}")
print(f"Dresselhaus beta = {beta:.1f} meV nm: J ratio = {J_dress/J0:.4f}")
print(f"gap = {gap:.0f} meV, constant alpha, nonparabolic mu without Rashba = {mu_np:.2f} meV")
print(f"nonparabolic J ratio, integrated = {J_np/J0:.4f}")
print(f"nonparabolic J ratio, formula = {factor_np:.4f}")
print(f"nonparabolic J(alpha)/J(alpha/2) = {ratio_half:.3f}")
print(f"mobility = {mobility:.0f} cm2/Vs, tau = {tau*1e3:.3f} ps")
print(f"broadening hbar/tau = {hbar/tau:.3f} meV")
print(f"branch splitting 2 alpha k_F = {2*alpha*kF:.2f} meV")
print(f"second subband, {well:.0f} nm well = {subband:.0f} meV higher")
print("STRIP (hbar = m = alpha = 1; J_xy and s_z near a wall not converged)")
print(f"width = {WIDTH:.0f}, mu = {MU_S}, kT = {KT_S}")
print(f"bulk thermal J_xy, formula = {J_plateau:.5f}")
for yp, jp in zip(PROBES[:6], uniform["J"][:6]):
    print(f"J_xy at distance {yp:.1f} from wall = {jp:.5f}")
print(f"torque, left half = {uniform['TL']:.5f}")
print(f"torque, right half = {uniform['TR']:.5f}")
print(f"largest spin density = {spin_max:.1e} hbar")
print(f"largest s_z of kx > 0 states = {uniform['szr']:.4f} hbar")
print(f"half-Rashba strip: J_xy in Rashba part = {detector['J'][4]:.5f}")
print(f"half-Rashba strip: |J_xy| in free part = {J_detector:.1e}")
print(f"half-Rashba strip: largest spin = {spin_det:.1e} hbar")
print(f"Zeeman 0.05 control: mid s_x = {control['spin_mid']:.5f} hbar")
print(f"bulk J_xy with s_x conserved (a2 = 0) = {abs(J_conserved):.1e}")
print("checks complete")
```

Printed output:

```
WORKED EXAMPLE
effective mass = 0.04 m_e
alpha = 20.0 meV nm
density n = 1.0e+12 cm^-2
hbar^2/m = 1905.0 meV nm^2
kappa = 0.01050 nm^-1, 1/kappa = 95.2 nm
k_F without Rashba = 0.2507 nm^-1
mu = 59.64 meV
depth of band minimum = 0.1050 meV
kinetic part of J_xy = -0.099883 meV/nm
anomalous part of J_xy = 0.100000 meV/nm
J_xy by integration = 1.1695e-04 meV/nm
J_xy by formula = 1.1695e-04 meV/nm
anomalous part / J_xy = 855
J_xy/(hbar/2) = 355.4 spins per um per ns
same flux times e = 56.9 nA/um
naive polarization, 1 ns in 1/kappa = 37.3 %
NEGLECTED EFFECTS
T = 4 K: mu = 59.64 meV, J/J(0) = 1.0000
T = 77 K: mu = 59.64 meV, J/J(0) = 0.9999
T = 300 K: mu = 56.95 meV, J/J(0) = 0.9008
Dresselhaus beta = 3.0 meV nm: J ratio = 0.9775
gap = 400 meV, constant alpha, nonparabolic mu without Rashba = 52.86 meV
nonparabolic J ratio, integrated = 1.9021
nonparabolic J ratio, formula = 1.8977
nonparabolic J(alpha)/J(alpha/2) = 8.014
mobility = 50000 cm2/Vs, tau = 1.137 ps
broadening hbar/tau = 0.579 meV
branch splitting 2 alpha k_F = 10.03 meV
second subband, 10 nm well = 282 meV higher
STRIP (hbar = m = alpha = 1; J_xy and s_z near a wall not converged)
width = 30, mu = 1.5, kT = 0.2
bulk thermal J_xy, formula = 0.05305
J_xy at distance 0.5 from wall = 0.02375
J_xy at distance 1.0 from wall = 0.07900
J_xy at distance 2.0 from wall = 0.05170
J_xy at distance 4.0 from wall = 0.05321
J_xy at distance 7.5 from wall = 0.05306
J_xy at distance 15.0 from wall = 0.05305
torque, left half = 0.05305
torque, right half = -0.05305
largest spin density = 2.7e-16 hbar
largest s_z of kx > 0 states = 0.0203 hbar
half-Rashba strip: J_xy in Rashba part = 0.05306
half-Rashba strip: |J_xy| in free part = 5.8e-07
half-Rashba strip: largest spin = 2.1e-16 hbar
Zeeman 0.05 control: mid s_x = -0.00796 hbar
bulk J_xy with s_x conserved (a2 = 0) = 1.1e-16
checks complete
```
